# Tricritical point of mean-field three-state dipoles with a nonpolar state: verification in Python

```python
"""Tricritical point of mean-field three-state dipoles (s = -1, 0, +1).
Energy: -(J/2N)(sum s)^2 + D sum s^2.  Result under test:
kT = J/3 and D = (2/3) J ln 2.
Symbols: t = kT/J, d = D/J, y = trial order parameter, m = mean s,
x = m/t, a = exp(d/t)/2, phi = free energy per dipole divided by kT."""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve


def phi(y, t, d):
    return y**2/(2*t) - np.log(1 + 2*np.exp(-d/t)*np.cosh(y/t))


def landau(t, d):
    """Numerical Taylor coefficients of phi in y, orders 0 to 6."""
    t, d = mp.mpf(float(t)), mp.mpf(float(d))
    def function(y):
        return y*y/(2*t) - mp.log(1 + 2*mp.exp(-d/t)*mp.cosh(y/t))
    return [float(mp.re(c)) for c in mp.taylor(function, 0, 6)]


def grid_minimum(t, d, top=1.0):
    y = np.linspace(0, top, 8001)
    return y[np.argmin(phi(y, t, d))]


def a_of_x(x, t):
    return np.sinh(x)/(t*x) - np.cosh(x)


def continuous_d(t):
    return t*math.log(2*(1/t - 1))


def first_order(t):
    """Return d and the jump of m where polar and nonpolar minima tie."""
    def slope(x):
        return (np.cosh(x)/(t*x) - np.sinh(x)/(t*x*x) - np.sinh(x))
    def difference(x):
        a = a_of_x(x, t)
        return t*x*x/2 - math.log((a + math.cosh(x))/(a + 1))
    peak = brentq(slope, 0.01, 1/t)
    outer = brentq(lambda x: a_of_x(x, t) - (1/t - 1), peak, 1/t)
    x = brentq(difference, peak, outer)
    return t*math.log(2*a_of_x(x, t)), t*x


t_tri, d_tri = 1/3, 2*math.log(2)/3

# Exact enumeration of a finite system against the Gaussian integral.
N, t0, d0 = 20, 0.4, 0.45
Z_sum = 0.0
for up in range(N + 1):
    for down in range(N + 1 - up):
        ways = math.comb(N, up)*math.comb(N - up, down)
        Z_sum += ways*math.exp((up-down)**2/(2*N*t0) - d0*(up+down)/t0)
Z_int = math.sqrt(N/(2*math.pi*t0))*quad(
    lambda y: math.exp(-N*phi(y, t0, d0)), -4, 4, points=[0], limit=200)[0]
assert abs(Z_int/Z_sum - 1) < 1e-7

# Landau coefficients at a general point, then the point itself.
tg, dg = 0.37, 0.30
q = 1/(1 + math.exp(dg/tg)/2)
formula = [(1 - q/tg)/(2*tg), q*(3*q - 1)/(24*tg**4),
           -q*(1 - 15*q + 30*q*q)/(720*tg**6)]
assert np.allclose(landau(tg, dg)[2::2], formula, rtol=1e-7)
root = fsolve(lambda v: [landau(*v)[2], landau(*v)[4]], [0.35, 0.45])
assert np.allclose(root, [t_tri, d_tri], atol=1e-6)
c6 = landau(t_tri, d_tri)[6]
assert abs(c6 - 9/40) < 1e-7
assert grid_minimum(t_tri, d_tri + 1e-5) == 0

# Shape of a(x): monotone for t >= 1/3, one maximum below.
xs = np.arange(0.05, 12, 0.01)
for t in (0.2, 0.27, 0.32, 1/3, 0.36, 0.5):
    signs = np.sign(np.diff(a_of_x(xs, t)))
    turns = np.count_nonzero(np.diff(signs))
    assert signs[-1] < 0 and turns == (1 if t < 0.333 else 0)

# Global minimisation on both sides of the transition.
dc = continuous_d(0.36)
assert grid_minimum(0.36, dc + 1e-5) == 0
assert 0 < grid_minimum(0.36, dc - 1e-5) < 0.03
d1, jump1 = first_order(0.30)
assert grid_minimum(0.30, d1 + 1e-5) == 0
assert abs(grid_minimum(0.30, d1 - 1e-5) - jump1) < 0.005
line = [first_order(t)[0] for t in np.linspace(0.08, 0.33, 26)]
line += [continuous_d(t) for t in np.linspace(0.334, 0.66, 30)]
assert np.all(np.diff(line) < 0) and abs(line[0] - 0.5) < 1e-3

# Laws close to the tricritical point.
delta = 1e-6
m_quarter = grid_minimum(t_tri, d_tri - delta, 0.1)
assert abs(m_quarter**4/(40*delta/9) - 1) < 0.01
jump_ratio = first_order(t_tri - 0.001)[1]**2/(7.5*0.001)
assert abs(jump_ratio - 1) < 0.05


def field_order(e):
    def mismatch(m):
        X = 3*(m + e)
        return math.sinh(X)/(2 + math.cosh(X)) - m
    return brentq(mismatch, 1e-6, 1)


assert abs(0.45*field_order(1e-8)**5/1e-8 - 1) < 0.01


# Strain: an additional energy -g m^4, with gamma = g/J.
def strain_t(gamma):
    return (3 - math.sqrt(9 - 96*gamma))/(48*gamma)


def strain_t_numeric(gamma):
    def a_of_m(m, t):
        x = (m + 4*gamma*m**3)/t
        return math.sinh(x)/m - math.cosh(x)
    return brentq(lambda t: a_of_m(0.01, t) - a_of_m(0.005, t), 0.3, 0.4)


assert abs(strain_t(0.01) - strain_t_numeric(0.01)) < 1e-4


# Bethe lattice with z neighbours, pair coupling J/z.
def bethe_d(x, t, z):
    n, k = z - 1, 1/(z*t)
    e = math.expm1(2*x/n)
    Q = e/(2*math.sinh(x)*math.sinh(k) - e*math.cosh(x - k))
    log_A = 0.5*math.log((1 + Q*math.cosh(x+k))*(1 + Q*math.cosh(x-k)))
    log_A -= math.log(1 + Q*math.cosh(x))
    return -t*(math.log(Q/2) - n*log_A)


def bethe_t(z):
    return brentq(lambda t: bethe_d(0.02, t, z) - bethe_d(0.01, t, z),
                  0.15, 0.4)


assert abs(bethe_t(2000) - t_tri) < 1e-3
assert abs(bethe_d(0.01, bethe_t(2000), 2000) - d_tri) < 1e-3
# Direct iteration of the cavity messages from a strongly ordered start.
z, tb, xb = 6, 0.35, 0.5
s = np.array([-1, 0, 1])
weight = np.exp(-bethe_d(xb, tb, z)*s**2/tb)
kernel = np.exp(np.outer(s, s)/(z*tb))
message = np.array([0.5, 1.0, 2.0])
for _ in range(8000):
    message = kernel @ (weight*message**(z - 1))
    message /= message[1]
assert abs((z-1)*0.5*math.log(message[2]/message[0]) - xb) < 1e-6
t_bethe = bethe_t(6)
d_bethe = bethe_d(0.01, t_bethe, 6)

# Worked example: round parameters, rough regime of Sn2P2S6.
meV = 1e-3*const.e
kB = const.k/meV
J, P0, volume = 65.0, 15.0, 0.23
dipole = P0*1e-2*volume*1e-27
T_tri = J*t_tri/kB
print(f"total coupling J = {J:.1f} meV")
print(f"saturation polarization = {P0:.1f} uC/cm2")
print(f"volume per dipole = {volume:.2f} nm3")
print(f"dipole moment = {dipole/const.e*1e9:.4f} e nm")
print(f"tricritical kT/J = {root[0]:.6f} (numerical root)")
print(f"tricritical D/J = {root[1]:.6f} (numerical root)")
print(f"sixth-order coefficient of phi there = {c6:.6f}")
print(f"tricritical kT = {J*t_tri:.3f} meV")
print(f"tricritical temperature = {T_tri:.2f} K")
print(f"tricritical D = {J*d_tri:.3f} meV")
print(f"zero-temperature limit of polar order, D = {J/2:.2f} meV")
for D in (26.0, 28.0, 30.5, 31.5):
    if D/J < d_tri:
        t = brentq(lambda u: continuous_d(u) - D/J, t_tri, 0.666)
        jump, kind = 0.0, "continuous"
    else:
        t = brentq(lambda u: first_order(u)[0] - D/J, 0.08, 0.333)
        jump, kind = first_order(t)[1], "first-order"
    print(f"D = {D:.1f} meV: T = {J*t/kB:.1f} K, {kind}, "
          f"jump m = {jump:.4f}, P = {P0*jump:.2f} uC/cm2")
print(f"test at kT/J = 0.30: D/J = {d1:.6f}, jump m = {jump1:.4f}")
print(f"jump-law ratio at kT/J = 1/3-0.001: {jump_ratio:.4f}")

field = 10.0
e_field = dipole*field*1e5/(J*meV)
m_field = field_order(e_field)
print(f"field scale J/p = {J*meV/dipole/1e8:.3f} MV/cm")
print(f"applied field = {field:.1f} kV/cm, pE/J = {e_field:.6f}")
print(f"m in field at tricritical point = {m_field:.4f} (full)")
print(f"m from fifth-power law = {(e_field/0.45)**0.2:.4f}")
print(f"polarization in field = {P0*m_field:.2f} uC/cm2")
breakdown = 200.0
print(f"assumed breakdown field = {breakdown:.0f} kV/cm")
print(f"applied/breakdown field = {field/breakdown:.3f}")

# Sizes of neglected effects; their inputs are rough assumptions.
print(f"six neighbours, Bethe: kT/J = {t_bethe:.4f}, D/J = {d_bethe:.4f}")
print(f"six neighbours: T = {J*t_bethe/kB:.1f} K, "
      f"D = {J*d_bethe:.2f} meV")
modulus, strain = 50.0, 0.003
g = 0.5*modulus*1e9*strain**2*volume*1e-27/meV
t_s = strain_t(g/J)
print(f"assumed modulus = {modulus:.0f} GPa, strain = {100*strain:.1f} %")
print(f"strain energy g = {g:.3f} meV")
print(f"strain shift of tricritical T = {J*(t_s-t_tri)/kB:.2f} K")
print(f"strain shift of tricritical D = "
      f"{J*(continuous_d(t_s)-d_tri):.3f} meV")
ratio = 1.2
wide = quad(lambda u: math.exp(-u*u/2), -12, 12)[0]
stiff = quad(lambda u: math.exp(-(ratio*u)**2/2), -12, 12)[0]
shift_D = J*t_tri*math.log(stiff/wide)
assert abs(shift_D - J*(math.log(4/ratio)/3 - d_tri)) < 1e-7
print(f"assumed polar/nonpolar well frequency ratio = {ratio:.1f}")
print(f"stiffness shift of tricritical D (narrow wells) = {shift_D:.2f} meV")
quantum = 5.0
u = quantum/(J*t_tri)
levels = np.exp(-u*(np.arange(400) + 0.5)).sum()
quantum_shift = J*t_tri*(-math.log(levels) - math.log(u))
assert abs(quantum_shift/(J*t_tri*u*u/24) - 1) < 0.01
print(f"assumed vibration quantum = {quantum:.1f} meV")
print(f"quantum free-energy shift per well = {quantum_shift:.4f} meV")
barrier, width, mass = 50.0, 0.02, 119.0
action = (math.sqrt(2*mass*const.atomic_mass*barrier*meV)
          * width*1e-9/const.hbar)
print(f"assumed barrier = {barrier:.0f} meV, width = {width:.2f} nm, "
      f"mass = {mass:.0f} u")
print(f"square-barrier tunnelling exponent = {action:.2f}")
print(f"tunnelling energy scale = {quantum*math.exp(-action):.2e} meV")
print(f"barrier/kT at tricritical point = {barrier/(J*t_tri):.2f}")
eps_background = 7.0
depol = ((P0*1e-2)**2*volume*1e-27
         / (2*const.epsilon_0*eps_background)/meV)
print(f"assumed background permittivity = {eps_background:.1f}")
print(f"depolarization energy (bare slab, P along normal) = {depol:.0f} meV")
print("every check passed")
```

Output:

```
total coupling J = 65.0 meV
saturation polarization = 15.0 uC/cm2
volume per dipole = 0.23 nm3
dipole moment = 0.2153 e nm
tricritical kT/J = 0.333333 (numerical root)
tricritical D/J = 0.462098 (numerical root)
sixth-order coefficient of phi there = 0.225000
tricritical kT = 21.667 meV
tricritical temperature = 251.43 K
tricritical D = 30.036 meV
zero-temperature limit of polar order, D = 32.50 meV
D = 26.0 meV: T = 341.2 K, continuous, jump m = 0.0000, P = 0.00 uC/cm2
D = 28.0 meV: T = 312.3 K, continuous, jump m = 0.0000, P = 0.00 uC/cm2
D = 30.5 meV: T = 215.5 K, first-order, jump m = 0.5729, P = 8.59 uC/cm2
D = 31.5 meV: T = 158.6 K, first-order, jump m = 0.8497, P = 12.75 uC/cm2
test at kT/J = 0.30: D/J = 0.466764, jump m = 0.4858
jump-law ratio at kT/J = 1/3-0.001: 0.9984
field scale J/p = 3.019 MV/cm
applied field = 10.0 kV/cm, pE/J = 0.003313
m in field at tricritical point = 0.3833 (full)
m from fifth-power law = 0.3745
polarization in field = 5.75 uC/cm2
assumed breakdown field = 200 kV/cm
applied/breakdown field = 0.050
six neighbours, Bethe: kT/J = 0.2688, D/J = 0.4696
six neighbours: T = 202.8 K, D = 30.52 meV
assumed modulus = 50 GPa, strain = 0.3 %
strain energy g = 0.323 meV
strain shift of tricritical T = 3.42 K
strain shift of tricritical D = -0.038 meV
assumed polar/nonpolar well frequency ratio = 1.2
stiffness shift of tricritical D (narrow wells) = -3.95 meV
assumed vibration quantum = 5.0 meV
quantum free-energy shift per well = 0.0481 meV
assumed barrier = 50 meV, width = 0.02 nm, mass = 119 u
square-barrier tunnelling exponent = 10.67
tunnelling energy scale = 1.16e-04 meV
barrier/kT at tricritical point = 2.31
assumed background permittivity = 7.0
depolarization energy (bare slab, P along normal) = 261 meV
every check passed
```
